# Why metastable neutral states can make oxide-trap emission follow gate bias: test program

```python
"""Emission time of a four-state hole trap in a pMOS high-k gate stack.

Result under test: emission from the stable positive state P to the stable
neutral state N has two routes. Through the metastable positive state Pm it
takes a bias-independent thermal time. Through the metastable neutral state Nm,
recapture of holes makes the time follow exp((level - Fermi level)/kT).
Symbols: energies in eV from the valence edge at the interface, kT in eV,
bias = V_G - V_th in V (negative = inversion), F = SiO2 field in V/nm,
S = relaxation energy, K[a, b] = rate from state a to state b in 1/s.
Material parameters are rough values; the defect parameters are chosen.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import ive, erfc, expit, gamma

mp.mp.dps = 40
q = sc.e
T = 398.15
kT = sc.k * T / q
eps0 = sc.epsilon_0 / 100                     # F/cm
k_si, k_ox, k_hf = 11.7, 3.9, 20.0
t_il, t_hf, depth = 1.0, 3.0, 0.5             # nm
eot = t_il + t_hf * k_ox / k_hf
lam = depth / eot
c_ox = k_ox * eps0 / (eot * 1e-7)             # F/cm2
gap, donors, v_fb = 1.09, 5e17, 0.5
n_v = 3.1e19 * (T / 300) ** 1.5
n_c = 2.9e19 * (T / 300) ** 1.5
ef_bulk = gap - kT * np.log(n_c / donors)
p_bulk = n_v * np.exp(-ef_bulk / kT)

# defect: level of N/Pm, energy of Pm above P, thermal barriers
lev0, d_pm, s_pm, s_nm = -0.60, 0.37, 1.6, 1.2
b_return, b_relax, nu = 0.85, 0.85, 1e13      # Pm->P, Nm->N, attempts
e_switch, e_fixed = 0.58, 1.28                # energy of Nm above N
coef = 1e7 * 3e-17                            # velocity * cross-section, cm3/s

z = np.linspace(0, 9, 3001)                   # square root of energy / kT


def fermi_three_half(eta):
    return np.trapezoid(2 * z**4 * expit(eta - z**2), z) / gamma(2.5) \
        if hasattr(np, "trapezoid") else \
        np.trapz(2 * z**4 * expit(eta - z**2), z) / gamma(2.5)


def integrate(y):
    return float(np.sum((y[1:] + y[:-1]) * np.diff(z)) / 2)


def charge(psi, degenerate=False):
    """Silicon charge in C/cm2 at upward band bending psi (V)."""
    u = psi / kT
    holes = p_bulk * (np.exp(u) - u - 1)
    if degenerate:
        holes = n_v * (fermi_three_half((psi - ef_bulk) / kT)
                       - fermi_three_half(-ef_bulk / kT)) - p_bulk * u
    electrons = donors * (np.exp(-u) + u - 1)
    return np.sqrt(2 * k_si * eps0 * q * kT * (holes + electrons))


psi_th = ef_bulk - kT * np.log(n_v / donors)  # surface holes = donors
v_th = psi_th + charge(psi_th) / c_ox


def surface(bias, degenerate=False):
    """Band bending, Fermi level above the valence edge, SiO2 field."""
    v = v_th - bias
    psi = brentq(lambda y: y + charge(y, degenerate) / c_ox - v, 0.05, 1.6,
                 xtol=1e-13)
    return psi, ef_bulk - psi, (v - psi) / eot


def quantum_gain(s, level, hw):
    """Quantum over classical line shape of a displaced oscillator."""
    n = 1 / np.expm1(hw / kT)
    h = s / hw
    arg = 2 * h * np.sqrt(n * (n + 1))
    log_q = (-h * (2 * n + 1) + arg - level / (2 * kT)
             + np.log(ive(abs(level) / hw, arg)) - np.log(hw))
    log_c = -(s + level)**2 / (4 * s * kT) - np.log(4 * np.pi * s * kT) / 2
    return np.exp(log_q - log_c)


def kappa(mass, barrier):
    return np.sqrt(2 * mass * sc.m_e * barrier * q) / sc.hbar * 1e-9


def exchange(level, ef, field, s, bias, extra):
    """Rates of hole emission and hole capture, with optional extras."""
    if extra == "confinement":
        f_si = field * k_ox / k_si
        h2m = sc.hbar**2 / (2 * 0.3 * sc.m_e) / q * 1e18
        e0 = 2.338 * h2m**(1 / 3) * f_si**(2 / 3)
        level, ef = level + e0, ef + e0
    emit = n_v * coef * np.exp(-(s + level)**2 / (4 * s * kT))
    capt = n_v * np.exp(-ef / kT) * coef * np.exp(-(s - level)**2 / (4 * s * kT))
    if extra == "degeneracy":
        e = kT * z**2
        occ = expit(-(e + ef) / kT)
        w = 4 / np.sqrt(np.pi) * z**2 * n_v * coef
        emit = integrate(w * (1 - occ) * np.exp(-(s + level + e)**2 / (4*s*kT)))
        capt = integrate(w * occ * np.exp(-(s - level - e)**2 / (4*s*kT)))
    if extra == "nuclear tunnelling":
        gain = quantum_gain(s, level, 0.05)
        emit, capt = emit * gain, capt * gain
    if extra == "electrons":
        n_s = n_c * np.exp(-(gap - ef) / kT)
        emit += n_s * coef * np.exp(-(s + level - gap)**2 / (4 * s * kT))
        capt += n_c * coef * np.exp(-(s - level + gap)**2 / (4 * s * kT))
    if extra == "gate":
        k_il = kappa(0.5, 3.5)
        ratio = np.exp(-2 * (kappa(0.2, 2.0) * t_hf + k_il * (t_il - 2*depth)))
        a = s + level - ef - (v_th - bias - v_fb)
        emit += (coef * ratio * 1e22 * np.sqrt(np.pi * s * kT)
                 * erfc(a / np.sqrt(4 * s * kT)))
    return emit, capt


def nm_level(e_nm, field):
    return lev0 + d_pm + e_nm + depth * field


def rates(bias, e_nm, extra=None):
    _, ef, field = surface(bias, extra == "degeneracy")
    K = {}
    K["Pm", "N"], K["N", "Pm"] = exchange(lev0 + depth * field, ef, field,
                                          s_pm, bias, extra)
    K["P", "Nm"], K["Nm", "P"] = exchange(nm_level(e_nm, field), ef, field,
                                          s_nm, bias, extra)
    K["Pm", "P"] = nu * np.exp(-b_return / kT)
    K["P", "Pm"] = nu * np.exp(-(b_return + d_pm) / kT)
    K["Nm", "N"] = nu * np.exp(-b_relax / kT)
    K["N", "Nm"] = nu * np.exp(-(b_relax + e_nm) / kT)
    return K


def routes(K):
    via_pm = K["P", "Pm"] * K["Pm", "N"] / (K["Pm", "N"] + K["Pm", "P"])
    via_nm = K["P", "Nm"] * K["Nm", "N"] / (K["Nm", "N"] + K["Nm", "P"])
    return via_pm, via_nm


def emission(K, charged_only=False):
    visits = 1 + K["P", "Pm"] / (K["Pm", "N"] + K["Pm", "P"])
    if not charged_only:
        visits += K["P", "Nm"] / (K["Nm", "N"] + K["Nm", "P"])
    return visits / sum(routes(K))


def passage(K, start, target):
    """Mean first-passage time from the linear equations, 40 digits."""
    states = [s for s in ("P", "Pm", "Nm", "N") if s != target]
    A = mp.zeros(3)
    for (a, b), rate in K.items():
        if a != target:
            i = states.index(a)
            A[i, i] += mp.mpf(float(rate))
            if b != target:
                A[i, states.index(b)] -= mp.mpf(float(rate))
    return float(mp.lu_solve(A, mp.matrix([1, 1, 1]))[states.index(start)])


# passage formula against time-integrated survival, rates of order one
toy = {("P", "Pm"): 0.7, ("Pm", "P"): 1.9, ("Pm", "N"): 1.1,
       ("P", "Nm"): 1.3, ("Nm", "P"): 2.3, ("Nm", "N"): 0.6}
order = ["P", "Pm", "Nm"]
G = np.zeros((3, 3))
for (a, b), r in toy.items():
    G[order.index(a), order.index(a)] -= r
    if b != "N":
        G[order.index(b), order.index(a)] += r
alive = quad(lambda t: expm(G * t)[:, 0].sum(), 0, 100, limit=200)[0]
charged = quad(lambda t: expm(G * t)[:2, 0].sum(), 0, 100, limit=200)[0]
assert abs(alive / emission(toy) - 1) < 1e-6
assert abs(charged / emission(toy, True) - 1) < 1e-6

# barrier from a numerical crossing of the two parabolas
for s, lev in ((s_nm, 0.4), (s_pm, -0.5)):
    x = brentq(lambda y: s * y**2 - s * (y - 1)**2 - lev, -5, 5)
    assert abs(s * x**2 - (s + lev)**2 / (4 * s)) < 1e-10

# silicon charge from integrated space-charge density
rho = lambda y: (p_bulk * (np.exp(y / kT) - 1) + donors * (1 - np.exp(-y / kT)))
area = quad(rho, 0, 0.9, epsrel=1e-10)[0]
assert abs(np.sqrt(2 * k_si * eps0 * q * area) / charge(0.9) - 1) < 1e-6

# energies close around the cycle; passage formula for the real rates
for e_nm in (e_switch, e_fixed):
    for bias in (0.2, 0.0, -1.0):
        K = rates(bias, e_nm)
        loop = ["N", "Pm", "P", "Nm", "N"]
        net = sum(np.log(K[a, b] / K[b, a]) for a, b in zip(loop, loop[1:]))
        assert abs(net) < 1e-8
        assert abs(passage(K, "P", "N") / emission(K) - 1) < 1e-8
assert abs(quantum_gain(s_nm, 0.4, 0.002) - 1) < 0.02

print(f"T = {T:.2f} K, kT = {kT:.5f} eV, EOT = {eot:.3f} nm")
print(f"SiO2 {t_il} nm, HfO2 {t_hf} nm, trap depth {depth} nm, lambda {lam:.3f}")
print(f"permittivities Si {k_si}, SiO2 {k_ox}, HfO2 {k_hf}")
print(f"donors {donors:.1e}, Nv {n_v:.2e}, Nc {n_c:.2e} cm^-3, gap {gap} eV")
print(f"flat band {v_fb} V, V_th = {v_fb - v_th:.3f} V, psi_th {psi_th:.3f} V")
print(f"level N/Pm at zero field {lev0} eV, Pm above P {d_pm} eV")
print(f"S(N,Pm) {s_pm} eV, S(P,Nm) {s_nm} eV, attempts {nu:.0e} 1/s")
print(f"barriers Pm->P {b_return}, P->Pm {b_return+d_pm:.2f}, "
      f"Nm->N {b_relax} eV")
print(f"Nm above N: switching {e_switch} eV, fixed {e_fixed} eV")
print(f"level P/Nm at zero field: switching {nm_level(e_switch, 0):.2f}, "
      f"fixed {nm_level(e_fixed, 0):.2f} eV")
print(f"velocity*cross-section {coef:.1e} cm^3/s")

print("V_G-V_th(V) EF-Ev(eV) F(MV/cm) level-EF(eV) tau_switch(s) tau_fixed(s)")
grid = [0.2, 0.1, 0.0, -0.1, -0.2, -0.3, -0.5, -1.0]
for bias in grid:
    _, ef, field = surface(bias)
    print(f"{bias:5.1f} {ef:8.3f} {10*field:7.2f} "
          f"{nm_level(e_switch, field)-ef:8.3f} "
          f"{emission(rates(bias, e_switch)):11.4g} "
          f"{emission(rates(bias, e_fixed)):9.4g}")

names = {"P": "2", "Pm": "2'", "N": "1", "Nm": "1'"}
for bias in (0.0, -1.0):
    K = rates(bias, e_switch)
    print(f"switching-trap rates at V_G-V_th = {bias} V, in 1/s:")
    print("  " + ", ".join(f"{names[a]}->{names[b]} {K[a, b]:.3g}" for a, b in
          (("P", "Nm"), ("Nm", "P"), ("Nm", "N"))))
    print("  " + ", ".join(f"{names[a]}->{names[b]} {K[a, b]:.3g}" for a, b in
          (("P", "Pm"), ("Pm", "P"), ("Pm", "N"))))

# fixed trap: flat over the entire window
fixed = [emission(rates(b, e_fixed)) for b in grid]
spread = max(fixed) / min(fixed) - 1
assert spread < 0.01
assert abs(fixed[2] * rates(0, e_fixed)["P", "Pm"] - 1) < 0.01
print(f"fixed trap: relative spread of tau over window {spread:.1e}")

# local slope of the full emission time against the electrostatic law
h = 1e-3
for bias in (0.1, -0.5):
    psi, _, _ = surface(bias)
    c_si = (charge(psi + 1e-5) - charge(psi - 1e-5)) / 2e-5
    s_loc = 1 / (1 + c_si / c_ox)
    law = lam + (1 - lam) * s_loc
    shift = [nm_level(e_switch, surface(b)[2]) - surface(b)[1]
             for b in (bias - h, bias + h)]
    assert abs((shift[0] - shift[1]) / (2 * h) / law - 1) < 1e-3
    print(f"at {bias} V: dpsi/d|VG| {s_loc:.3f}, d(level-EF)/d|VG| {law:.3f} eV/V")
    if bias > 0:
        full = np.log(emission(rates(bias - h, e_switch))
                      / emission(rates(bias + h, e_switch))) / (2 * h)
        assert abs(full * kT / law - 1) < 0.06
        print(f"  slope: full {1e3*np.log(10)/full:.1f}, "
              f"law {1e3*np.log(10)*kT/law:.1f} mV/decade")

# equal rates through both routes
cross = brentq(lambda b: np.log(np.divide(*routes(rates(b, e_switch)))), -0.9, 0.1)
_, ef, field = surface(cross)
dist = nm_level(e_switch, field) - ef
assert abs(dist - (b_return + d_pm - b_relax)) < 0.002
print(f"routes equal at V_G-V_th = {cross:.3f} V, level-EF = {dist:.4f} eV")
print(f"  barrier difference {b_return + d_pm - b_relax:.4f} eV")


# causal controls: change of tau between threshold and 0.2 V below it
def control(bias, kind):
    K = rates(bias, e_switch)
    if kind == "no 1'":
        K["P", "Nm"] = 0.0
    if kind == "instant 1'->1":
        K["Nm", "N"] *= 1e12
    if kind == "hole density frozen":
        K["Nm", "P"] *= np.exp((surface(bias)[1] - surface(0.0)[1]) / kT)
    return emission(K)


print("tau(0 V)/tau(+0.2 V), switching trap:")
for kind in ("full model", "no 1'", "instant 1'->1", "hole density frozen"):
    fall = control(0.0, kind) / control(0.2, kind)
    assert fall > 50 if kind == "full model" else 0.9 < fall < 2
    print(f"  {kind}: {fall:.4g}")

K = rates(0.2, e_switch)
print(f"at +0.2 V: passage {emission(K):.4g} s, charged {emission(K, True):.4g} s")
for bias in (0.0, -1.0):
    print(f"capture time at {bias} V: "
          f"{passage(rates(bias, e_switch), 'N', 'P'):.3g} s")

print("neglected effects (thermal steps kept classical): tau ratio at +0.2, 0, -1 V (switching | fixed)")
for extra in ("degeneracy", "confinement", "nuclear tunnelling", "electrons",
              "gate"):
    new = {e: [emission(rates(b, e, extra)) for b in (0.2, 0.0, -1.0)]
           for e in (e_switch, e_fixed)}
    text = " | ".join(" ".join(
        f"{t / emission(rates(b, e)):.3f}" for t, b in zip(new[e], (0.2, 0, -1)))
        for e in new)
    assert new[e_switch][2] / new[e_switch][0] > 100
    assert max(new[e_fixed]) / min(new[e_fixed]) < 1.3
    print(f"  {extra}: {text}")
swing = surface(-1.0)[2] - surface(0.2)[2]
print(f"dipole step 0.01 e nm: fixed tau changes by factor "
      f"{np.exp(0.01 * swing / kT):.3f} over window")
print("no test failed")
```

Output:

```
T = 398.15 K, kT = 0.03431 eV, EOT = 1.585 nm
SiO2 1.0 nm, HfO2 3.0 nm, trap depth 0.5 nm, lambda 0.315
permittivities Si 11.7, SiO2 3.9, HfO2 20.0
donors 5.0e+17, Nv 4.74e+19, Nc 4.43e+19 cm^-3, gap 1.09 eV
flat band 0.5 V, V_th = -0.445 V, psi_th 0.780 V
level N/Pm at zero field -0.6 eV, Pm above P 0.37 eV
S(N,Pm) 1.6 eV, S(P,Nm) 1.2 eV, attempts 1e+13 1/s
barriers Pm->P 0.85, P->Pm 1.22, Nm->N 0.85 eV
Nm above N: switching 0.58 eV, fixed 1.28 eV
level P/Nm at zero field: switching 0.35, fixed 1.05 eV
velocity*cross-section 3.0e-10 cm^3/s
V_G-V_th(V) EF-Ev(eV) F(MV/cm) level-EF(eV) tau_switch(s) tau_fixed(s)
  0.2    0.332    0.89    0.062     0.04146     277.2
  0.1    0.243    0.96    0.155      0.5295     277.2
  0.0    0.156    1.04    0.246       7.263     277.2
 -0.1    0.086    1.23    0.326        59.8     277.2
 -0.2    0.042    1.59    0.387       172.1     277.2
 -0.3    0.015    2.04    0.437         243     277.2
 -0.5   -0.020    3.08    0.525       274.1     277.2
 -1.0   -0.069    5.93    0.716       277.2     277.2
switching-trap rates at V_G-V_th = 0.0 V, in 1/s:
  2->1' 2.42e+03, 1'->2 3.14e+06, 1'->1 174
  2->2' 0.00361, 2'->2 174, 2'->1 9.2e+07
switching-trap rates at V_G-V_th = -1.0 V, in 1/s:
  2->1' 14.5, 1'->2 1.65e+10, 1'->1 174
  2->2' 0.00361, 2'->2 174, 2'->1 6.73e+06
fixed trap: relative spread of tau over window 3.5e-05
at 0.1 V: dpsi/d|VG| 0.890, d(level-EF)/d|VG| 0.924 eV/V
  slope: full 86.6, law 85.5 mV/decade
at -0.5 V: dpsi/d|VG| 0.139, d(level-EF)/d|VG| 0.411 eV/V
routes equal at V_G-V_th = -0.170 V, level-EF = 0.3700 eV
  barrier difference 0.3700 eV
tau(0 V)/tau(+0.2 V), switching trap:
  full model: 175.2
  no 1': 1
  instant 1'->1: 1.158
  hole density frozen: 1.24
at +0.2 V: passage 0.04146 s, charged 0.03571 s
capture time at 0.0 V: 1.23e+05 s
capture time at -1.0 V: 5.34 s
neglected effects (thermal steps kept classical): tau ratio at +0.2, 0, -1 V (switching | fixed)
  degeneracy: 0.996 1.000 1.000 | 1.000 1.000 1.000
  confinement: 1.074 1.001 1.006 | 1.000 1.000 1.006
  nuclear tunnelling: 0.998 1.000 1.000 | 1.000 1.000 1.000
  electrons: 1.000 1.000 1.000 | 1.000 1.000 1.000
  gate: 1.000 0.999 0.999 | 1.000 1.000 1.000
dipole step 0.01 e nm: fixed tau changes by factor 1.158 over window
no test failed
```
